PROBLEM

An electron with kinetic energy E = 3.4 eV is scattered by a hydrogen atom in its 1s state. The proton is fixed, and exchange between the two electrons is left out. Two central potentials are compared.

Static: V_s(r) is the electrostatic energy of the projectile in the field of the proton and the undisturbed 1s charge cloud.

Static plus polarisation: V_s(r) + V_p(r), with

V_p(r) = −(E_h/2) α a₀/(r² + d²)².

Here E_h = ħ²/(m_e a₀²) is the Hartree energy and a₀ the Bohr radius. The polarisability α = 4.5 a₀³ and the cut-off length d = 2 a₀ are assumed parameters. Both potentials are set to zero beyond an assumed radius R = 15 a₀ = 0.794 nm.

Conventions: U = 2m_eV/ħ², k = √(2m_eE)/ħ, and the regular radial function obeys

u″ + [k² − l(l+1)/r² − U(r)] u = 0, with u → (1/k) sin(kr − lπ/2 + δ_l) as r → ∞.

The phase δ_l is followed continuously from δ_l = 0 at zero coupling, at fixed k > 0.

(a) Show that U₁ ≤ U₂ at every r implies δ_l(1) ≥ δ_l(2), and deduce the sign of δ_l for attraction and for repulsion.
(b) Find V_s(r) and the dimensionless form of both potentials.
(c) Calculate the s-wave phases of the two potentials.
(d) Recover their difference from the derivative of the phase with respect to the polarisation strength.
(e) Calculate the s-wave phase for V_s with its sign reversed, as for a projectile of charge +e and mass m_e.

SOLUTION

(a) The theorem

The potentials are real, at most as singular as 1/r at the origin, and zero beyond R. Let u₁ and u₂ solve the radial equation at the same k and l with U₁ and U₂. Multiply the equation for u₂ by u₁, the equation for u₁ by u₂, and subtract:

d/dr (u₁u₂′ − u₂u₁′) = (U₂ − U₁) u₁u₂.

The bracket on the left vanishes at r = 0, because both functions start as r^(l+1). For r → ∞ the asymptotic forms give it the value

(1/k²) k sin(δ_l(1) − δ_l(2)).

Integration from 0 to ∞ therefore yields

sin(δ_l(1) − δ_l(2)) = k ∫ (U₂ − U₁) u₁u₂ dr. (1)

Now let U depend smoothly on a parameter λ. Put U₁ = U(λ) and U₂ = U(λ + h), divide by h and let h → 0:

dδ_l/dλ = −k ∫ (∂U/∂λ) u_l² dr. (2)

The units agree: k is an inverse length, U an inverse length squared, u_l a length and dr a length, so the right side is a pure number. The factor k belongs to the amplitude 1/k of u_l; with unit amplitude it would be 1/k.

Take U(λ) = U₁ + λ(U₂ − U₁) with 0 ≤ λ ≤ 1. If U₁ ≤ U₂ everywhere, the integrand in (2) is nowhere negative. The phase cannot rise along the path, so δ_l(1) ≥ δ_l(2).

The choice of path does not matter. On the plane of potentials aU₁ + bU₂ the factor exp(2iδ_l) is continuous and has modulus one. The plane is simply connected, so the continuous phase that starts from zero at a = b = 0 has one value at each point.

Comparison with U = 0, whose phase is zero, gives the signs:
U ≤ 0 everywhere: δ_l ≥ 0.
U ≥ 0 everywhere: δ_l ≤ 0.

(b) The potentials

Let x = r/a₀. The 1s cloud has the radial density 4x² exp(−2x) per unit x. Its charge inside x acts as if it were at the centre, and each shell outside x contributes its constant inner potential. The static energy is thus

V_s = −E_h [1/x − (1/x)∫₀ˣ 4z² exp(−2z) dz − ∫ₓ^∞ 4z exp(−2z) dz].

The first integral is 1 − (1 + 2x + 2x²) exp(−2x), and the second is (1 + 2x) exp(−2x). Hence

V_s = −E_h (1 + 1/x) exp(−2x).

At r = a₀ this is −7.37 eV, while V_p is −2.45 eV.

Since a₀²U = 2(V/E_h), the dimensionless potentials W = a₀²U for x < X = R/a₀ are

W_s = −2(1 + 1/x) exp(−2x),
W_p = −(α/a₀³)/(x² + d²/a₀²)².

Both are negative for x < X. By part (a) the static phase is positive, and adding W_p raises it.

(c) The two s-wave phases

The wave number is k = 9.45 nm⁻¹, so κ = ka₀ = 0.4999.

Write w = u/a₀. Multiply the s-wave equation by a function v with v(0) = 0 and integrate by parts up to X:

∫₀ˣ⁼ˣᵐᵃˣ [v′w′ + (W − κ²)vw] dx = v(X) w′(X), where the upper limit is X. (3)

Set x = X sin²η and expand w in the functions f_n = sin²(nη), n = 1 to 18. Each f_n is a polynomial of degree n in x that vanishes at x = 0. With w′(X) = 1, equation (3) becomes the linear system

A y = b, A_nm = ∫ [f_n′f_m′ + (W − κ²)f_n f_m] dx, b_n = f_n(X),

where y holds the expansion coefficients. The integrals are evaluated with η = πt/2 − sin(2πt)/4 and 80 equally spaced midpoints in 0 < t < 1.

The ratio L = w(X)/w′(X) is then b·y. Outside X the function is proportional to sin(κx + δ₀), so with φ = κX + δ₀

tan φ = κL.

This fixes φ up to a multiple of π. To find the multiple, consider the operator −d²/dx² + W − κ² with w(0) = 0 and w′(X) = 0, and let m be the number of its negative eigenvalues.

1. An eigenvalue is zero exactly when the regular solution has w′(X) = 0, which means cos φ = 0.
2. As an attractive coupling grows, the eigenvalues fall and, by (2), φ rises. Each eigenvalue that passes zero raises m by one and takes φ through an odd multiple of π/2. For repulsion both motions are reversed.
3. At zero coupling the eigenvalues are [(j + ½)π/X]² − κ² with j = 0, 1, 2, … Exactly m of them are negative when φ = κX lies between (m − ½)π and (m + ½)π.

The continuous phase is therefore

δ₀ = mπ + arctan(κL) − κX. (4)

In the finite basis, m is the number of negative eigenvalues of A.

Static potential:
κL = −1.214, m = 3,
δ₀(static) = 1.045 rad.

Static plus polarisation:
κL = −0.5074, m = 3,
δ₀(static + polarisation) = 1.457 rad.

As a check on the expansion, 14 functions in place of 18 give 1.4568 rad for the second phase, against 1.4568 rad.

Both phases are positive and the more attractive potential has the larger one, as part (a) requires. The difference is

Δδ₀ = 0.4121 rad.

(d) The difference from the derivative

Let the potential be W_s + λW_p, with λ running from 0 to 1. Then ∂W/∂λ = W_p, and (2) reads

dδ₀/dλ = −κ ∫₀^X W_p w² dx,

with w normalised to (1/κ) sin(κx + δ₀) outside. The solution y of part (c) has w′(X) = 1, whereas the normalised function has w′(X) = cos φ. The normalised coefficients are therefore y cos φ, and

dδ₀/dλ = −κ cos²φ Σ_nm y_n y_m ∫₀^X W_p f_n f_m dx. (5)

Solving A y = b at three strengths gives:

λ = 0: δ₀ = 1.045 rad, dδ₀/dλ = 0.4747 rad
λ = ½: δ₀ = 1.267 rad, dδ₀/dλ = 0.4118 rad
λ = 1: δ₀ = 1.457 rad, dδ₀/dλ = 0.3503 rad

Simpson's rule integrates the derivative over 0 ≤ λ ≤ 1:

Δδ₀ ≈ (1/6)[0.4747 + 4 × 0.4118 + 0.3503] rad = 0.4121 rad.

The direct difference from part (c) is 0.4121 rad.

Equation (1) gives a second check without any integration over λ. With the combined potential as number 1 and the static potential as number 2,

sin Δδ₀ = −κ ∫₀^X W_p w₁w₂ dx = 0.4006,

and the arcsine of this value is 0.4121 rad.

(e) The reversed static potential

Reversing the sign of V_s gives W = +2(1 + 1/x) exp(−2x) for x < X, which is repulsive. The system A y = b with this W and equation (4) give

κL = 1.404, m = 2,
δ₀(reversed) = −0.2635 rad.

The phase is negative, as part (a) requires. Its magnitude differs from that of the attractive static phase, because the function w² in (2) changes with the potential.

RESULTS

At E = 3.4 eV the s-wave phases of the model are:

Reversed static potential: −0.2635 rad
No potential: 0 rad
Static potential: 1.045 rad
Static plus polarisation: 1.457 rad

From top to bottom the potential becomes lower at every r < R, and the phase increases at each step.